# Why intensity variance can reveal paracrystalline order in amorphous silicon: a numerical check

```python
"""
Fluctuation electron microscopy of amorphous silicon.
Result under test: for a film of independently placed and oriented units,
    V = <I^2>/<I>^2 - 1
      = 1 + sum(sigma*M4) / (2*A*(sum(sigma*M2))^2),
where sigma = units per area, A = integral of the Gaussian probe intensity profile
(peak value 1), M2 and M4 = orientation averages of |F|^2 and |F|^4, and
F = sum of exp(i k.r) over the atoms of one unit. M2 is a sum over atom pairs,
M4 a sum over atom quadruples, so equal pair distributions do not fix V.
Lengths are in nm, scattering vectors k = 2 pi / spacing in 1/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial.distance import pdist
from scipy.special import spherical_jn

rng = np.random.default_rng(12345)

# ---------- inputs (rough typical values) ----------
lattice = 0.543          # cubic lattice parameter of silicon
thickness = 20.0         # film thickness
fwhm = 2.0               # probe intensity full width at half maximum
fraction = 0.10          # fraction of atoms in paracrystalline grains
displacement = 0.015     # static rms displacement per axis inside a grain
voltage = 200e3          # accelerating voltage in V

density = 8 / lattice**3
k_ring = 2 * np.pi * np.sqrt(3) / lattice
probe_area = np.pi * fwhm**2 / (4 * np.log(2))


def diamond_cluster(radius):
    """Atom-centred sphere cut from the diamond-cubic lattice."""
    m = int(np.ceil(radius / lattice)) + 1
    cells = np.array(np.meshgrid(*[np.arange(-m, m + 1)] * 3)).reshape(3, -1).T
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    atoms = (cells[:, None, :] + basis[None]).reshape(-1, 3) * lattice
    return atoms[np.linalg.norm(atoms, axis=1) < radius]


def hemisphere(n):
    """Product quadrature for even functions on the sphere, weights sum to 1."""
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = x[x > 0], w[x > 0]
    phi = 2 * np.pi * np.arange(2 * n) / (2 * n)
    z, p = np.meshgrid(x, phi, indexing="ij")
    s = np.sqrt(1 - z**2)
    dirs = np.stack([s * np.cos(p), s * np.sin(p), z], axis=-1).reshape(-1, 3)
    return dirs, np.repeat(w / (2 * n), 2 * n)


def moments(atoms, k, n=56):
    """Orientation averages of |F|^2 and |F|^4 by quadrature."""
    dirs, w = hemisphere(n)
    inten = np.abs(np.exp(1j * k * (dirs @ atoms.T)).sum(axis=1))**2
    return w @ inten, w @ inten**2


def pair_sum(atoms, k):
    """Orientation average of |F|^2 from interatomic distances only."""
    return len(atoms) + 2 * np.sinc(k * pdist(atoms) / np.pi).sum()


# ---------- same distances, different variance ----------
kite = np.array([[0, 0, 0], [4, 0, 0], [1, 1, 0], [1, -1, 0]], float)
trapezoid = np.array([[-1, 1, 0], [1, 1, 0], [-2, 0, 0], [2, 0, 0]], float)
assert np.allclose(np.sort(pdist(kite)), np.sort(pdist(trapezoid)))
k_scan = np.linspace(0.5, 4.0, 36)
mom_kite = np.array([moments(kite, k, 40) for k in k_scan])
mom_trap = np.array([moments(trapezoid, k, 40) for k in k_scan])
mean_gap = np.max(np.abs(mom_kite[:, 0] / mom_trap[:, 0] - 1))
var_kite = mom_kite[:, 1] / mom_kite[:, 0]**2 - 1
var_trap = mom_trap[:, 1] / mom_trap[:, 0]**2 - 1
i_max = np.argmax(np.abs(var_kite - var_trap))
assert mean_gap < 1e-10
assert abs(var_kite[i_max] - var_trap[i_max]) > 0.02

# ---------- silicon units ----------
unit = diamond_cluster(0.42)     # order through the second neighbour shell
small = diamond_cluster(0.70)
grain = diamond_cluster(1.00)
assert len(unit) == 17
mom = {}
for name, atoms in (("unit", unit), ("small", small), ("grain", grain)):
    m2, m4 = moments(atoms, k_ring)
    assert abs(m2 / pair_sum(atoms, k_ring) - 1) < 1e-7
    mom[name] = (len(atoms), m2, m4)

# explicit sum over all atom quadruples
diff = (unit[:, None] - unit[None]).reshape(-1, 3)
quad_dist = np.linalg.norm(diff[:, None] + diff[None], axis=-1)
m4_quadruples = np.sinc(k_ring * quad_dist / np.pi).sum()
assert abs(m4_quadruples / mom["unit"][2] - 1) < 1e-7

# ---------- Bragg-spot formulas against explicit clusters ----------


def spot_shape(x):
    return 3 * spherical_jn(1, x) / x


c2 = quad(lambda x: spot_shape(x)**2 * x, 1e-9, 200, limit=500)[0]
c4 = quad(lambda x: spot_shape(x)**4 * x, 1e-9, 60, limit=500)[0]
assert abs(c2 - 9 / 4) < 1e-3    # finite upper limit of the integral
large = diamond_cluster(1.50)
m2_large, m4_large = moments(large, k_ring, 76)
n_large = len(large)
r_large = (3 * n_large / (4 * np.pi * density))**(1 / 3)
m2_spot = 2 * c2 * n_large**2 / (k_ring * r_large)**2
m4_spot = c4 * n_large**4 / (k_ring * r_large)**2
# a lattice cluster is not a perfect sphere: allow 12 percent
assert abs(m2_spot / m2_large - 1) < 0.12
assert abs(m4_spot / m4_large - 1) < 0.12

# ---------- variance law ----------


def film(parts, t):
    """parts: (atom fraction, unit name); returns ring S and excess V - 1."""
    s2 = sum(f * density * t / mom[u][0] * mom[u][1] for f, u in parts)
    s4 = sum(f * density * t / mom[u][0] * mom[u][2] for f, u in parts)
    return s2 / (density * t), s4 / (2 * probe_area * s2**2)


# random-film simulation on a thin mixed film, where the excess is large
t_test = 2.0
test_parts = [(0.5, "small"), (0.5, "unit")]
v_law = 1 + film(test_parts, t_test)[1]
tables = {}
for name, atoms in (("small", small), ("unit", unit)):
    d = rng.normal(size=(60000, 3))
    d /= np.linalg.norm(d, axis=1)[:, None]
    tables[name] = np.exp(1j * k_ring * (d @ atoms.T)).sum(axis=1)
r_max = 1.6 * fwhm
chunk, n_chunks = 25000, 4
intensity = []
for _ in range(n_chunks):
    amp = np.zeros(chunk, complex)
    for frac, name in test_parts:
        per_area = frac * density * t_test / mom[name][0]
        total = rng.poisson(per_area * np.pi * r_max**2 * chunk)
        where = rng.integers(0, chunk, total)
        r_sq = r_max**2 * rng.random(total)
        a = tables[name][rng.integers(0, 60000, total)]
        a = a * np.exp(-2 * np.log(2) * r_sq / fwhm**2
                       + 2j * np.pi * rng.random(total))
        amp += np.bincount(where, a.real, chunk)
        amp += 1j * np.bincount(where, a.imag, chunk)
    intensity.append(np.abs(amp)**2)
intensity = np.concatenate(intensity)
rel = intensity / intensity.mean()
second = np.mean(rel**2)
v_sim = second - 1
influence = rel**2 - second - 2 * second * (rel - 1)
v_err = influence.std() / np.sqrt(len(rel))
# extra 0.02 for the finite table of orientations
assert abs(v_sim - v_law) < 4 * v_err + 0.02
assert v_sim - 1 > 4 * v_err
halved = 0.5 * (rel[::2] + rel[1::2])
v_two = halved.var() / halved.mean()**2
assert abs(v_two - v_sim / 2) < 4 * v_err

# sampling error of V for Gaussian amplitudes: 2/sqrt(positions)
draws = rng.exponential(size=(2000, 4000))
v_draws = draws.var(axis=1) / draws.mean(axis=1)**2
error_coefficient = v_draws.std() * np.sqrt(4000)
assert abs(error_coefficient / 2 - 1) < 0.10
del draws

# ---------- the three films ----------
# The network is modelled by 17-atom units cut from the crystal, which keep its
# dihedral angles, and their number under the probe has Poisson fluctuations.
# Freely rotated outer atoms, or a fixed density of units, would each roughly
# halve the network's V - 1, so its ratio to the paracrystal is model-dependent.
s_of = {u: mom[u][1] / mom[u][0] for u in mom}
matched = fraction * (s_of["grain"] - s_of["unit"]) \
    / (s_of["small"] - s_of["unit"])
assert 0 < matched < 1
s_ref, x_ref = film([(1.0, "unit")], thickness)
s_para, x_para = film([(fraction, "grain"), (1 - fraction, "unit")], thickness)
s_match, x_match = film([(matched, "small"), (1 - matched, "unit")], thickness)
assert x_para > 2 * x_match > 2 * x_ref
positions = (3 * 2 / (x_para - x_ref))**2

# mean diffraction over a wide range of k, ring included
k_grid = np.linspace(15, 80, 131)
curve = {u: np.array([pair_sum(at, k) for k in k_grid]) / len(at)
         for u, at in (("unit", unit), ("small", small), ("grain", grain))}
c_para = fraction * curve["grain"] + (1 - fraction) * curve["unit"]
c_match = matched * curve["small"] + (1 - matched) * curve["unit"]
rms_ref = np.sqrt(np.mean((c_para - curve["unit"])**2))
rms_match = np.sqrt(np.mean((c_para - c_match)**2))

# ---------- neglected effects ----------
# probe amplitude varying across the grain
dirs, weights = hemisphere(56)
step = 0.4
offsets = np.arange(-10, 11) * step
m4_probe = 0.0
for i, (e1, w) in enumerate(zip(dirs, weights)):
    t1 = np.array([e1[1], -e1[0], 0.0])
    t1 /= np.sqrt(t1 @ t1)
    t2 = np.array([e1[1] * t1[2] - e1[2] * t1[1],
                   e1[2] * t1[0] - e1[0] * t1[2],
                   e1[0] * t1[1] - e1[1] * t1[0]])
    psi = 2.399963 * i
    e2 = np.cos(psi) * t1 + np.sin(psi) * t2
    x, y = grain @ e1, grain @ e2
    g = 2 * np.log(2) / fwhm**2
    wx = np.exp(-g * (offsets[:, None] - x)**2) * np.exp(1j * k_ring * x)
    wy = np.exp(-g * (offsets[:, None] - y)**2)
    f_probe = wx @ wy.T
    m4_probe += w * np.sum(np.abs(f_probe)**4) * step**2
probe_factor = m4_probe / (mom["grain"][2] * probe_area / 2)
assert 0 < probe_factor < 1.2

# static displacements inside the grain
m4_strained = np.mean([moments(
    grain + displacement * rng.normal(size=grain.shape), k_ring)[1]
    for _ in range(12)])
strain_factor = m4_strained / mom["grain"][2]
strain_law = np.exp(-2 * (k_ring * displacement)**2)
assert abs(strain_factor / strain_law - 1) < 0.08   # 12 random grains

# electron wavelength, Ewald-sphere lift, multiple scattering
# The lift only tilts the scattering vector, so at fixed k it leaves the
# orientation averages of an isotropic film unchanged.
# The screened-Coulomb atom scatters too weakly at small angles; a Hartree-Fock
# atom in the first Born approximation gives a mean free path near 110 nm.
energy = const.e * voltage
rest = const.m_e * const.c**2
momentum = np.sqrt(energy**2 + 2 * energy * rest) / const.c
wavelength = const.h / momentum * 1e9
lift_phase = k_ring**2 * wavelength / (4 * np.pi) * 2.0 * 1.0
gamma = 1 + energy / rest
bohr = const.physical_constants["Bohr radius"][0] * 1e9
k_el = 2 * np.pi * bohr / wavelength
screen = 14**(1 / 3)
cross = quad(lambda q: 2 * np.pi * q / k_el**2
             * (2 * gamma * 14 / (q**2 + screen**2))**2,
             0, 2 * k_el, points=[screen, 10 * screen], limit=300)[0]
free_path = 1 / (density * cross * bohr**2)
assert abs(cross / (4 * np.pi * gamma**2 * 14**(4 / 3) / k_el**2) - 1) < 0.01

# ---------- output ----------
print("EQUAL DISTANCES (kite, trapezoid; arbitrary length unit)")
print(f"largest relative gap of mean intensity: {mean_gap:.1e}")
print(f"k of largest variance gap: {k_scan[i_max]:.2f}")
print(f"V kite, V trapezoid there: {var_kite[i_max]:.4f}, "
      f"{var_trap[i_max]:.4f}")
print("INPUTS")
print(f"lattice parameter: {lattice:.3f} nm")
print(f"atom density: {density:.2f} per nm^3")
print(f"k of the 111 ring: {k_ring:.2f} per nm")
print(f"film thickness, probe FWHM: {thickness:.1f} nm, {fwhm:.1f} nm")
print(f"probe area A: {probe_area:.3f} nm^2")
print(f"atoms in A times thickness: {density*probe_area*thickness:.0f}")
print("UNITS ON THE 111 RING")
for name, radius in (("unit", 0.42), ("small", 0.70), ("grain", 1.00)):
    n, m2, m4 = mom[name]
    print(f"{name}: cut radius {radius:.2f} nm, N={n}, "
          f"S={m2/n:.3f}, M4={m4:.4g}")
print(f"unit M4 from atom quadruples: {m4_quadruples:.4g}")
print("BRAGG-SPOT FORMULAS, cut radius 1.50 nm")
print(f"c2, c4: {c2:.4f}, {c4:.4f}")
print(f"N, equivalent radius: {n_large}, {r_large:.3f} nm")
print(f"M2 explicit, formula: {m2_large:.4g}, {m2_spot:.4g}")
print(f"M4 explicit, formula: {m4_large:.4g}, {m4_spot:.4g}")
print("RANDOM-FILM TEST (2 nm film, half small grains, half units)")
print(f"V law: {v_law:.3f}")
print(f"V simulated: {v_sim:.3f} +- {v_err:.3f}")
print(f"V after averaging two independent patterns: {v_two:.3f}")
print(f"sampling error times sqrt(positions), Gaussian amplitudes (much larger for this film): {error_coefficient:.3f}")
print("THREE FILMS, 20 nm")
print(f"grain fraction, paracrystalline film: {fraction:.3f}")
print(f"small-grain fraction, matched film: {matched:.3f}")
print(f"ring S: network {s_ref:.4f}, paracrystal {s_para:.4f}, "
      f"matched {s_match:.4f}")
print(f"ring S change, paracrystal/network: {100*(s_para/s_ref-1):.1f} %")
print(f"V-1: network {x_ref:.4f}, paracrystal {x_para:.4f}, "
      f"matched {x_match:.4f}")
print(f"V-1 ratio paracrystal/network (crystal-cut units, Poisson numbers): {x_para/x_ref:.1f}")
print(f"V-1 ratio paracrystal/matched: {x_para/x_match:.2f}")
print(f"rms S(k) gap 15-80 per nm, paracrystal-network: {rms_ref:.4f}")
print(f"rms S(k) gap 15-80 per nm, paracrystal-matched: {rms_match:.4f}")
print(f"positions for 3 standard errors, Gaussian coefficient (paracrystalline film needs about twice as many): {positions:.0f}")
print("NEGLECTED EFFECTS")
print(f"grain M4 factor, probe varying across grain: {probe_factor:.3f}")
print(f"rms displacement per axis: {displacement:.3f} nm")
print(f"grain M4 factor, displaced: {strain_factor:.3f} "
      f"(exponential law {strain_law:.3f})")
print(f"paracrystal V-1 with both factors, estimate: "
      f"{x_para*probe_factor*strain_factor:.4f}")
print(f"electron wavelength at 200 kV: {wavelength*1000:.3f} pm")
print(f"Ewald lift times 2 nm grain diameter (orientation averages unchanged): {lift_phase:.3f} rad")
print(f"elastic mean free path, screened Coulomb (rough, overestimate): {free_path:.0f} nm")
print(f"thickness / mean free path (rough, underestimate): {thickness/free_path:.3f}")
print("done: every assertion held")
```

Output:

```
EQUAL DISTANCES (kite, trapezoid; arbitrary length unit)
largest relative gap of mean intensity: 3.3e-16
k of largest variance gap: 1.30
V kite, V trapezoid there: 0.4717, 0.7909
INPUTS
lattice parameter: 0.543 nm
atom density: 49.97 per nm^3
k of the 111 ring: 20.04 per nm
film thickness, probe FWHM: 20.0 nm, 2.0 nm
probe area A: 4.532 nm^2
atoms in A times thickness: 4529
UNITS ON THE 111 RING
unit: cut radius 0.42 nm, N=17, S=1.311, M4=1896
small: cut radius 0.70 nm, N=71, S=1.783, M4=1.595e+05
grain: cut radius 1.00 nm, N=191, S=2.376, M4=4.108e+06
unit M4 from atom quadruples: 1896
BRAGG-SPOT FORMULAS, cut radius 1.50 nm
c2, c4: 2.2499, 1.1607
N, equivalent radius: 705, 1.499 nm
M2 explicit, formula: 2495, 2478
M4 explicit, formula: 3.192e+08, 3.177e+08
RANDOM-FILM TEST (2 nm film, half small grains, half units)
V law: 1.544
V simulated: 1.520 +- 0.013
V after averaging two independent patterns: 0.757
sampling error times sqrt(positions), Gaussian amplitudes (much larger for this film): 1.984
THREE FILMS, 20 nm
grain fraction, paracrystalline film: 0.100
small-grain fraction, matched film: 0.226
ring S: network 1.3112, paracrystal 1.4177, matched 1.4177
ring S change, paracrystal/network: 8.1 %
V-1: network 0.0072, paracrystal 0.1236, matched 0.0326
V-1 ratio paracrystal/network (crystal-cut units, Poisson numbers): 17.3
V-1 ratio paracrystal/matched: 3.79
rms S(k) gap 15-80 per nm, paracrystal-network: 0.0436
rms S(k) gap 15-80 per nm, paracrystal-matched: 0.0180
positions for 3 standard errors, Gaussian coefficient (paracrystalline film needs about twice as many): 2653
NEGLECTED EFFECTS
grain M4 factor, probe varying across grain: 0.705
rms displacement per axis: 0.015 nm
grain M4 factor, displaced: 0.843 (exponential law 0.835)
paracrystal V-1 with both factors, estimate: 0.0735
electron wavelength at 200 kV: 2.508 pm
Ewald lift times 2 nm grain diameter (orientation averages unchanged): 0.160 rad
elastic mean free path, screened Coulomb (rough, overestimate): 153 nm
thickness / mean free path (rough, underestimate): 0.131
done: every assertion held
```
